## The result and its symbols

A thin marker lies at depth $z_0$ in a solid and holds $A$ marker atoms per unit area. The solid is eroded by sputtering, and a zone of thickness $w$ beneath the moving surface is kept completely mixed. With $z$ the eroded depth, the marker density in the zone for $z_0>w$ is

$$n(z)=\begin{cases}0, & z<z_0-w,\\[2pt] \dfrac{A}{w}\,\exp\!\left[-\dfrac{z-z_0+w}{w}\right], & z>z_0-w.\end{cases}$$

The centroid of this profile is $z_0$, although its maximum lies at $z_0-w$.

Two depths must be kept apart. The letter $x$ labels a plane of the original solid by its distance from the original surface. The letter $z$ says how much has been removed, so the surface is at $x=z$. Thus $n(z)$ is the marker density in the whole zone at the moment when the depth $z$ has been eroded. It is not the density that the plane $x=z$ had before erosion.

## On "a completely mixed zone": what is assumed

1. The problem is one-dimensional: surface, marker and lower edge of the zone are parallel planes.
2. At eroded depth $z$ the zone fills $z<x<z+w$, with constant $w$. It is fully formed at $z=0$.
3. Mixing within the zone is instantaneous on the scale of the erosion, so the marker density there has a single value $n(z)$.
4. Below the zone the solid is undisturbed and has its original marker density $c_0(x)$.
5. All atoms are assigned the same volume $1/N$. Atoms of the projectile are not retained, and sputtered atoms do not return.
6. Marker and host atoms leave in proportion to their densities in the zone. There is no preferential sputtering.

Premise 5 makes the thickness count consistent. Eroding $dz$ removes $N\,dz$ atoms per area, and the advance of the lower edge supplies $N\,dz$ atoms. The zone therefore keeps $Nw$ atoms per area and its thickness $w$.

## On the balance: why there are two terms and no third

The zone holds $w\,n$ marker atoms per area. While the eroded depth grows by $dz$, two things happen to this inventory.

- **Loss at the top.** Of the $N\,dz$ atoms removed, the fraction $n/N$ are marker atoms by premise 6. The loss is $n\,dz$.
- **Gain at the bottom.** The lower edge moves from $z+w$ to $z+w+dz$ and takes in $c_0(z+w)\,dz$ marker atoms.

Hence

$$w\,\frac{dn}{dz}=c_0(z+w)-n(z).$$

It may seem that the motion of the zone needs a separate convective term. A count of all marker atoms shows that it does not. At any $z$ an atom has been removed, is in the zone, or is still below it:

$$\int_0^z n(s)\,ds+w\,n(z)+\int_{z+w}^{\infty}c_0(x)\,dx=A.$$

Differentiation with respect to $z$ gives $n+w\,n'-c_0(z+w)=0$, which is the same balance. The motion of the two edges is already contained in the gain and the loss.

## On the solution: the integrating factor

Divide the balance by $w$ and multiply it by $e^{z/w}$. The terms with $n$ combine into one derivative:

$$\frac{d}{dz}\left[n(z)\,e^{z/w}\right]=\frac{1}{w}\,e^{z/w}\,c_0(z+w).$$

Integration from $0$ to $z$ gives

$$n(z)=n(0)\,e^{-z/w}+\frac1w\int_0^z e^{-(z-s)/w}\,c_0(s+w)\,ds.$$

The starting value follows from premise 2. The first mixing spreads whatever lay in the top layer of thickness $w$:

$$n(0)=\frac1w\int_0^w c_0(x)\,dx .$$

If all of the marker lies deeper than $w$, then $n(0)=0$. With $x=s+w$ the solution becomes

$$n(z)=\frac1w\int_w^{z+w}e^{-(z+w-x)/w}\,c_0(x)\,dx .$$

Each plane $x$ contributes from the moment when the lower edge reaches it, which is at $z=x-w$. Its contribution then decays with the length $w$.

## On the thin marker: where the jump comes from

For a thin marker put $c_0(x)=A\,\delta(x-z_0)$ with $z_0>w$. The integral contains the point $x=z_0$ when $z+w>z_0$. Before that, $n=0$. Afterwards the delta function selects the integrand at $x=z_0$:

$$n(z)=\frac{A}{w}\,e^{-(z+w-z_0)/w},\qquad z>z_0-w .$$

This is the stated result.

The height of the jump can be checked without the integral. Integrate the balance over a short interval of $z$ around $z_0-w$. The source contributes $A$. The loss contributes the integral of a bounded function over an interval that shrinks to zero, hence nothing. So $w$ times the jump equals $A$, and the density rises from $0$ to $A/w$. In words, the marker has been diluted over the thickness $w$.

At the nominal depth $z=z_0$ the exponent is $-1$. The density has then already fallen to $A/(we)$, a fraction $1/e$ of its maximum.

## On the exponential: one atom at a time

Complete mixing and proportional removal (premise 6) together give every atom in the zone the same chance of being removed next. Eroding $dz$ removes the fraction $dz/w$ of the atoms, so a marker atom in the zone leaves with probability $dz/w$. This probability does not depend on how long the atom has been there.

The same law can be built from finite steps. Let each step remove a layer $\delta$, extend the zone downwards by $\delta$, and mix again. Let the marker have just been mixed in. An atom survives one step with probability $1-p$, where $p=\delta/w$. After $m$ steps the eroded depth since entry is $m\delta$. With $u=m\delta/w$ held fixed,

$$(1-p)^m=\left(1-\frac{u}{m}\right)^m\longrightarrow e^{-u}\qquad(m\to\infty).$$

The number of atoms still in the zone is therefore $A e^{-u}$. Division by $w$ gives the density again.

The finite steps also yield the mean depth eroded between entry and removal. An atom leaves in step $m$ with probability $p(1-p)^{m-1}$. If the removal is assigned to the end of the step, the mean is

$$\sum_{m=1}^{\infty}m\delta\,p(1-p)^{m-1}=\frac{\delta}{p}=w .$$

An atom thus enters the zone a depth $w$ too early and then stays, on average, for an eroded depth $w$. The two displacements cancel in the mean.

## On the centroid: the integral and a proof without the profile

Let $u=(z-z_0+w)/w$, so that $z=z_0-w+wu$ and $dz=w\,du$. The area under the profile is

$$\int_{z_0-w}^{\infty}n\,dz=A\int_0^\infty e^{-u}\,du=A ,$$

so every marker atom is eventually removed. The centroid is

$$\bar z=\frac1A\int_{z_0-w}^{\infty}z\,n\,dz=\int_0^\infty(z_0-w+wu)\,e^{-u}\,du=z_0-w+w=z_0 .$$

The variance is $w^2\int_0^\infty(u-1)^2e^{-u}\,du=w^2$. The standard deviation of the profile is therefore $w$. The median follows from $e^{-u}=1/2$ and lies at $z_0-w(1-\ln2)$, between the maximum and the centroid.

The centroid theorem needs no thin marker. Let $c_0$ be any distribution of total $A$ that is confined to a finite range of depths below $w$, with centroid $\bar x$. Then $n(0)=0$, and $n$ decays exponentially once the source has passed. Multiply the balance by $z$ and integrate from $0$ to $\infty$. On the left, integration by parts gives

$$w\int_0^\infty z\,n'\,dz=-w\int_0^\infty n\,dz=-wA ,$$

because $z\,n$ vanishes at both limits. On the right, the substitution $x=z+w$ gives

$$\int_w^\infty(x-w)\,c_0(x)\,dx-\int_0^\infty z\,n\,dz=A(\bar x-w)-A\bar z .$$

Equating the two sides yields $\bar z=\bar x$.

## On "thin": the delta function and the finite atomic density

A delta function has unbounded density, whereas premise 5 permits no marker density above $N$. A marker of thickness $d$ with uniform density $A/d$ must satisfy $A/d\le N$. The delta function is therefore a limit of the linear balance, and a finite layer shows what the limit discards.

Let the layer be centred at $z_0$ with $z_0-d/2>w$. While the lower edge crosses the layer, the integral runs from $x=z_0-d/2$ to $x=z+w$:

$$n(z)=\frac{A}{d}\left[1-e^{-(z-z_0+w+d/2)/w}\right],\qquad |z-z_0+w|<\frac d2 .$$

The jump has become a rise of width $d$. Once the layer has been taken in, the integral covers all of it:

$$n(z)=\frac{A}{w}\,S\,e^{-(z-z_0+w)/w},\qquad S=\frac{\sinh q}{q},\quad q=\frac{d}{2w},\qquad z>z_0-w+\frac d2 .$$

The tail has the same decay length as before, and its amplitude is multiplied by $S$. Since $S=1+q^2/6+\dots$, the first correction is of second order in $d/w$. The maximum now lies at $z_0-w+d/2$ and has the height

$$n_{\max}=\frac Ad\left(1-e^{-d/w}\right)<\frac Ad .$$

The zone therefore never becomes richer in marker atoms than the layer was. For $d/w\to0$ the height tends to $A/w$. By the centroid theorem, the centroid remains $z_0$ for every such $d$.

## On "$z_0>w$": the shallow marker

If $0<z_0<w$, the marker lies inside the zone from the start. Then $n(0)=A/w$ and nothing enters later, so

$$n(z)=\frac Aw\,e^{-z/w},\qquad z>0 .$$

The centroid is now $w$, whatever the value of $z_0$. Erosion cannot start at the negative depth $z_0-w$, so the early entry no longer balances the mean stay in the zone. The condition $z_0>w$ thus belongs to the centroid statement.

## On premise 6: what preferential sputtering would change

Replace premise 6 by a constant factor $r>0$: eroding $dz$ removes $r\,n\,dz$ marker atoms, and host atoms make up the remaining $(N-rn)\,dz$, with $rn\le N$. The loss term becomes $rn$, and the thin marker gives

$$n(z)=\frac Aw\,e^{-r(z-z_0+w)/w},\qquad z>z_0-w .$$

The initial density is still $A/w$, since it is set by dilution. The decay length becomes $\ell=w/r$. The number removed per eroded depth is $rn$, and its integral is $A$. The centroid is

$$\bar z=z_0-w+\frac wr .$$

It equals $z_0$ if and only if $r=1$. Atom conservation by itself fixes the area under $rn$. The unshifted centroid needs proportional removal as well.

This also shows what a tail can reveal. Let a signal be proportional to $n$ with a constant factor. Two readings $I_1$ and $I_2$ on the tail, at depths $z_1<z_2$, give

$$\ell=\frac{z_2-z_1}{\ln(I_1/I_2)} .$$

This length is $w$ if $r=1$. For unknown $r$ the slope gives the ratio $w/r$. If $z_0$ is known, the centroid supplies the second relation, $w=z_0-\bar z+\ell$.

## On the upper limit of the integral: a profile that stops early

The centroid involves the tail out to infinite depth. Suppose that, with $r=1$, recording stops at $z=Z>z_0-w$, and let $T=(Z-z_0+w)/w$. The atoms still in the zone number $w\,n(Z)=Ae^{-T}$ per area. The centroid of the recorded part is

$$\bar z_Z=z_0-w+w\,\frac{\int_0^T u\,e^{-u}\,du}{\int_0^T e^{-u}\,du} .$$

The two integrals are $1-(1+T)e^{-T}$ and $1-e^{-T}$. Their ratio is $1-T/(e^T-1)$, hence

$$\bar z_Z=z_0-\frac{wT}{e^T-1} .$$

The truncated centroid lies on the shallow side of $z_0$ and approaches $z_0$ as $T\to\infty$.

## Numerical illustration: an aluminium marker in GaAs

Take a model GaAs crystal with an Al marker at $z_0=$ 30 nm, an areal density $A=$ 10¹⁴ cm⁻² and a mixed zone of $w=$ 3 nm. All six premises are assumed to hold, including equal atomic volumes and proportional removal. The numbers below are results of this model.

Aluminium enters the zone when 27 nm have been eroded. The density then jumps to

$A/w=$ 3.33 × 10²⁰ cm⁻³.

From there it falls by a factor of ten for every $w\ln10=$ 6.91 nm of further erosion. To find where it reaches a chosen level $n_1=$ 10¹⁸ cm⁻³, solve the profile for the depth:

$$z_1=z_0-w+w\ln\frac{A}{w\,n_1} .$$

This gives $z_1=$ 44.4 nm. At that moment the surface is 14.4 nm below the original marker plane, and aluminium is still being removed.

| Eroded depth (nm) | Al density in the zone (cm⁻³) | Al remaining in the zone (%) |
|---|---|---|
| 27, just after entry | 3.33 × 10²⁰ | 100 |
| 30 | 1.23 × 10²⁰ | 36.8 |
| 44.4 | 10¹⁸ | 0.300 |
| 45 | 8.26 × 10¹⁷ | 0.248 |

If recording stops at 45 nm, then $T=$ 6. The centroid of the recorded profile is 29.96 nm, which is 0.0447 nm short of the marker depth. The complete profile has its centroid at 30 nm.

Now give the marker a thickness $d=$ 0.3 nm at the same $A$. The tail amplitude rises by 0.042 %, and the maximum becomes 3.17 × 10²⁰ cm⁻³, reached at 27.15 nm. The decay length remains 3 nm and the centroid of the complete profile remains 30 nm.